# Hafnium solubility over hafnia in fluoride solutions and its fluoride order, part 1

(Sections cited here and not found follow in the second part.)

## First half: free fluoride and the dominant complex

**Q.** Hafnia is a sparingly soluble oxide. Its solubility should follow from a solubility constant and the acidity. Where does fluoride enter?

**A.** The solubility constant fixes only one of the dissolved species. Let excess solid be in equilibrium with an acid solution, and write the dissolution as

\[
\mathrm{HfO_2(s)+4H^+ \rightleftharpoons Hf^{4+}+2H_2O},\qquad K_s=\frac{[\mathrm{Hf^{4+}}]}{h^4}.
\]

Here \(h=[\mathrm{H^+}]\). The solid has unit activity, and I take the activity of water as one because the solution is dilute. All concentrations are in mol/L, and in powers and logarithms they are understood as divided by 1 mol/L. The constants are conditional constants: they hold for one temperature and one ionic medium, and activity coefficients are absorbed in them. By pH I mean \(-\log_{10}h\). The bare ion then has the concentration

\[
[\mathrm{Hf^{4+}}]=K_s h^4 .
\]

An analysis of the liquid, however, counts every hafnium atom, whatever is attached to it. Fluoride enters through the atoms that are not bare.

**Q.** If fluoride binds the bare ion, then the bare ion is used up. Why does its concentration remain \(K_sh^4\)?

**A.** Because solid is still present. When a fluoride ion removes a bare ion, the solution becomes undersaturated and more oxide dissolves until \([\mathrm{Hf^{4+}}]\) is again \(K_sh^4\). At fixed \(h\) the solid acts as a reservoir. If the last solid disappears, this argument ends, and the hafnium concentration is then set by the amount of film supplied.

With the bare ion pinned, the complexes follow one after another. Let \(f=[\mathrm{F^-}]\) be the free fluoride concentration. The stepwise constants are

\[
K_i=\frac{[\mathrm{HfF}_i]}{[\mathrm{HfF}_{i-1}]\,f},\qquad i=1,\dots,6,
\]

with charges left out of the formulas. Each law says \([\mathrm{HfF}_i]=K_if\,[\mathrm{HfF}_{i-1}]\). Applying it \(i\) times down to the bare ion gives

\[
[\mathrm{HfF}_i]=\beta_i f^i K_sh^4,\qquad \beta_i=K_1K_2\cdots K_i,\quad \beta_0=1 .
\]

**Q.** Hafnium(IV) also hydrolyses strongly, even in acid. You can't ignore hydroxide.

**A.** It is included by allowing species \(\mathrm{HfF}_i(\mathrm{OH})_j\), of charge \(4-i-j\). Each is formed from one \(\mathrm{Hf^{4+}}\), \(i\) fluoride ions and \(j\) water molecules, with release of \(j\) protons. If \(B_{ij}\) is the constant of that reaction, mass action gives

\[
c_{ij}=B_{ij}\,f^i h^{-j}\,K_sh^4,\qquad B_{i0}=\beta_i .
\]

Summing over all species gives the total solubility,

\[
S=K_s h^4\sum_{i,j}B_{ij}f^ih^{-j}.
\]

The assumption here is that every dissolved species contains one hafnium atom.

**Q.** A sum of seven different powers of \(f\) has no single order. What do you mean by one?

**A.** I mean the local logarithmic slope: the percentage change of \(S\) per small percentage change of \(f\), with \(h\) held fixed. Each \(c_{ij}\) contains \(f\) only as \(f^i\), so \(\partial c_{ij}/\partial\ln f=i\,c_{ij}\). Therefore

\[
\left(\frac{\partial\ln S}{\partial\ln f}\right)_h=\frac1S\sum_{i,j}i\,c_{ij}=\langle i\rangle\equiv n .
\]

The angle brackets denote an average over dissolved hafnium atoms. The order is the mean number of fluorides attached to a hafnium atom. The constant \(K_s\) multiplies every term and cancels, so at given \(f\) and \(h\) a more soluble form of the oxide has a larger \(S\) but the same \(n\).

**Q.** Could the order fall again at higher fluoride, when one complex gives way to another?

**A.** Not in free fluoride at fixed \(h\). Write \(n=N/S\) with \(N=\sum i\,c_{ij}\). Then \(\partial N/\partial\ln f=\sum i^2c_{ij}=S\langle i^2\rangle\), while \(\partial S/\partial\ln f=N=Sn\). The quotient rule gives

\[
\left(\frac{\partial n}{\partial\ln f}\right)_h=\frac{S\langle i^2\rangle}{S}-\frac{N\,(Sn)}{S^2}=\langle i^2\rangle-n^2 .
\]

This is the variance of the fluoride number, which can't be negative. It is positive whenever species with different \(i\) coexist. The order thus rises steadily from 0, where fluoride is too dilute to matter, towards 6, where the hexafluoride takes over.

**Q.** Now the dominant complex. At what fluoride level does complex \(i\) become the largest?

**A.** Group the species by their fluoride number. In the simplest version, with hydroxo species but without mixed ones, the class weights are

\[
w_0=1+\sum_{j=1}^{4}B_{0j}h^{-j},\qquad w_i=\beta_i\quad(i\ge1),
\]

and class \(i\) has the concentration \(K_sh^4w_if^i\). It exceeds class \(k\) when \(w_if^i>w_kf^k\). For \(k<i\) this means \(f^{\,i-k}>w_k/w_i\), a lower limit on \(f\). For \(k>i\) it means \(f^{\,k-i}<w_i/w_k\), an upper limit. All conditions must hold together:

\[
\max_{k<i}\left(\frac{w_k}{w_i}\right)^{1/(i-k)}<f<\min_{k>i}\left(\frac{w_i}{w_k}\right)^{1/(k-i)} .
\]

For \(i=0\) there is no lower condition, and for \(i=6\) no upper one.

**Q.** I would have used simply \(f=1/K_{i+1}\) for the passage from \(i\) to \(i+1\).

**A.** That is correct when the constants decrease along the series. For \(i\ge1\) and \(k>i\),

\[
\left(\frac{w_i}{w_k}\right)^{1/(k-i)}=\left(\frac1{K_{i+1}}\cdots\frac1{K_k}\right)^{1/(k-i)} .
\]

This is a geometric mean of inverse constants. If they increase along the series, the smallest mean is the one with a single member, \(1/K_{i+1}\). The first step is special because hydrolysis competes with it. Its effective constant is \(\beta_1/w_0\), and this too must exceed \(K_2\) if no class is to be missed.

**Q.** Put numbers in, for an acid bath.

**A.** I take pH 1, so \(h=0.1\) mol/L, and rough typical constants for Hf(IV). The values of \(\log_{10}K_i\) for \(i=1\) to 6 are 9.0, 7.5, 6.5, 5.5, 5.0 and 4.0. The hydrolysis constants \(B_{0j}\) for \(j=1\) to 4 have logarithms 0, −2, −6 and −10. At this pH

\[
w_0=1+10+1+10^{-3}+10^{-6}\approx12.0 .
\]

The first boundary is at \(f=12.0/10^{9}=1.2\times10^{-8}\) mol/L. The others are \(1/K_2\) to \(1/K_6\): \(3.2\times10^{-8}\), \(3.2\times10^{-7}\), \(3.2\times10^{-6}\), \(1.0\times10^{-5}\) and \(1.0\times10^{-4}\) mol/L. All seven classes take their turn.

**Q.** So the order is 1, 2, 3, 4, 5, 6 in those intervals?

**A.** Only approximately. At the six boundaries the computed orders are 0.75, 1.33, 2.50, 3.64, 4.36 and 5.42. While the trifluoride is the largest species, for example, the order moves from 2.50 to 3.64. Integer plateaus would need stepwise constants much further apart.

The departure can be followed analytically. Near the middle of the interval of class \(i\), keep only its two neighbours. Relative to class \(i\), their amounts are

\[
a=K_{i+1}f\quad\text{(upper)},\qquad b=\frac1{K_if}\quad\text{(lower)},
\]

with \(\beta_1/w_0\) in place of \(K_1\) where needed. The mean is then

\[
n\approx\frac{i+(i+1)a+(i-1)b}{1+a+b}=i+\frac{a-b}{1+a+b}.
\]

For small \(a\) and \(b\) the correction is \(a-b\) to leading order. The upper neighbour raises the order and the lower neighbour reduces it.

**Q.** At a boundary two classes are equal. I would expect a half-integer there, but 4.36 is not 4.5.

**A.** The half-integer belongs to a boundary where the other classes are negligible or balance one another. At the boundary between 4 and 5, \(f=10^{-5}\) mol/L. Set the two equal classes to 1. The trifluoride then amounts to \(1/(K_4f)=0.316\) and the hexafluoride to \(K_6f=0.1\). The difluoride is smaller than the trifluoride by \(1/(K_3f)=0.0316\), so it amounts to 0.010. Hence

\[
n\approx\frac{2(0.010)+3(0.316)+4+5+6(0.1)}{0.010+0.316+1+1+0.1}=4.36 .
\]

The lower side is the heavier one and pulls the order below 4.5. At the boundary between 2 and 3 the neighbours on both sides amount to 0.1, and the order is 2.50.

**Q.** Is there any point at which the order does equal the index of a complex?

**A.** Yes, for \(i=1\) to 5, and it needs no wide separation. Let \(\alpha_i\) be the share of dissolved hafnium in class \(i\). Since the class varies as \(f^i\) at fixed \(h\),

\[
\frac{\partial\ln\alpha_i}{\partial\ln f}=i-\frac{\partial\ln S}{\partial\ln f}=i-n .
\]

The share grows while \(n<i\) and shrinks once \(n>i\). Because \(n\) rises steadily, the share has one maximum, and there \(n=i\). For the tetrafluoride the maximum lies at \(f=5.6\times10^{-6}\) mol/L, where its share is 0.46. The order is 4 although more than half of the hafnium is in other species. A measured order of 4 therefore identifies the mean composition, not a pure tetrafluoride solution.

**Q.** Does each complex have to dominate somewhere?

**A.** No. If a class's lower limit is not below its upper limit, the class is skipped. With these constants and without mixed species this happens at pH 3. There

\[
w_0=1+10^3+10^4+10^3+10^2\approx1.21\times10^4,
\]

and the effective first constant is \(10^9/(1.21\times10^4)=8.3\times10^4\), far below \(K_2\). Class 1 is skipped. For class 2 the lower limit is at least \((w_0/\beta_2)^{1/2}=6.2\times10^{-7}\) mol/L, above its upper limit \(1/K_3=3.2\times10^{-7}\) mol/L, so it is skipped too. The largest class changes from 0 to 3 at

\[
f=\left(\frac{w_0}{\beta_3}\right)^{1/3}=4.9\times10^{-7}\ \text{mol/L}.
\]

The order does not jump, because the shares of the classes change continuously. Classes 0 and 3 alone would give 1.5 at this boundary. The minority classes, chiefly the difluoride and the tetrafluoride, raise it to 1.75.

**Q.** But where hydroxide and fluoride compete so evenly, should there not be mixed complexes?

**A.** There should, and they weaken the statement about skipping. A statistical estimate for \(\mathrm{HfF(OH)}\) takes the geometric mean of the two unmixed constants and a factor 2 for the two arrangements:

\[
B_{11}\approx2\sqrt{\beta_2B_{02}}=2\sqrt{10^{16.5}\times10^{-2}}=3.6\times10^7 .
\]

At the boundary its weight is \(B_{11}f/h=3.6\times10^7\times4.9\times10^{-7}/10^{-3}\approx1.8\times10^4\). This alone exceeds the fluoride-free weight of \(1.21\times10^4\). The direct passage from 0 to 3 is thus a property of the truncated model and can't be relied on. The mean is less sensitive: with statistically estimated mixed species included, the order at this \(f\) changes from 1.75 to 1.64.

**Q.** What about acid? The prefactor suggests a fourth-order dependence on \(h\).

**A.** That depends on what is held fixed. At fixed free fluoride, each species varies as \(h^{4-j}\), and the proton order is \(4-\langle j\rangle\). If instead the concentration of undissociated HF is held fixed, the acid constant \(K_a=hf/[\mathrm{HF}]\) gives \(f=K_a[\mathrm{HF}]/h\). Each fluoride then brings a factor \(h^{-1}\):

\[
c_{ij}=K_sB_{ij}\,(K_a[\mathrm{HF}])^i\,h^{4-i-j}.
\]

Differentiating the sum gives

\[
\left(\frac{\partial\ln S}{\partial\ln h}\right)_{[\mathrm{HF}]}=4-\langle i\rangle-\langle j\rangle .
\]

This is the mean charge of a dissolved hafnium species. When cations prevail, more acid raises the solubility; when anions prevail, it lowers it. A second differentiation gives the variance of the charge, which is non-negative, so the point of zero mean charge is a minimum of the solubility along such a path.

## Second half: total fluoride, bath capacity and rinsing

The first half gives these results for excess \(\mathrm{HfO_2}\) at fixed proton concentration \(h\). Free fluoride is \(f\), and a species with \(i\) fluorides and \(j\) hydroxides has the concentration \(c_{ij}=K_sh^4B_{ij}f^ih^{-j}\), where \(B_{i0}=\beta_i\). The sum of all \(c_{ij}\) is the solubility \(S\). The order in free fluoride is \(n=\partial\ln S/\partial\ln f=\langle i\rangle\), the mean over dissolved hafnium. The fluoride-free species have the combined weight \(w_0\), equal to 12.0 at pH 1.

**Q.** Nobody prepares a bath by free fluoride. I weigh in a quantity of HF. Does the solubility follow the same order in that quantity?

**A.** In general it does not, because part of the fluoride ends up on hafnium. Let \(C\) be the total dissolved fluoride, counted as F atoms. Besides \(\mathrm{F^-}\) and HF, the solution contains bifluoride, with the constant \(K_{\mathrm b}=[\mathrm{HF_2^-}]/([\mathrm{HF}]f)\). The oxide brings no fluoride, so \(C\) stays at the value charged to the bath:

\[
C=f+[\mathrm{HF}]+2[\mathrm{HF_2^-}]+nS .
\]

Now differentiate with respect to \(\ln f\) at fixed \(h\). Free fluoride and \([\mathrm{HF}]=hf/K_a\) are proportional to \(f\), so each reproduces itself. Bifluoride is proportional to \(f^2\), so \(2[\mathrm{HF_2^-}]\) becomes \(4[\mathrm{HF_2^-}]\). The bound fluoride is \(nS=\sum i\,c_{ij}\), and its derivative is \(\sum i^2c_{ij}=S\langle i^2\rangle\). Call the result \(D\):

\[
D\equiv\left(\frac{\partial C}{\partial\ln f}\right)_h=f+[\mathrm{HF}]+4[\mathrm{HF_2^-}]+S\langle i^2\rangle .
\]

Since \(\partial\ln C/\partial\ln f=D/C\), the chain rule gives the order in total fluoride:

\[
m\equiv\left(\frac{\partial\ln S}{\partial\ln C}\right)_h=\frac{n}{D/C}=\frac{nC}{D}.
\]

**Q.** When may I still use \(n\)?

**A.** Subtract the balance from \(D\):

\[
D-C=2[\mathrm{HF_2^-}]+S\left(\langle i^2\rangle-\langle i\rangle\right)\ge0,
\]

because \(i^2\ge i\) for every whole number \(i\ge0\). Hence \(m\le n\). The two agree closely when both terms on the right are small compared with \(C\): little bifluoride, and little fluoride on hafnium.

In the opposite limit, where hafnium holds nearly all the fluoride, \(C\approx nS\) and \(D\approx S\langle i^2\rangle\), so

\[
m\to\frac{n^2}{\langle i^2\rangle}\le1 .
\]

The inequality holds because \(\langle i^2\rangle-n^2\) is a variance. The reason for an order near one is stoichiometric. Each dissolved hafnium takes about \(n\) fluorides, so doubling the fluoride roughly doubles the hafnium.

The order of the solubility in free fluoride is the mean number of fluorides per dissolved hafnium, while the order in total fluoride is never larger and approaches a value of at most one when hafnium holds nearly all the fluoride. What remains is to put numbers to this for actual baths, and to examine the influence of the solubility constant, the capacity of the liquid, the effect of rinsing and the limits of the description.
